# Hard-wall spectrum of a circular quantum corral

A ring of atoms on a metal surface encloses surface electrons, and a tunnelling tip above the ring's centre records some of their levels. The problems below derive the levels, their weights at the centre and the resulting $dI/dV$ spectrum.

**Model and conventions.** The surface electrons form a two-dimensional gas with effective mass $m^*$ and band edge $E_0$. The ring is a circular hard wall of radius $R$, so that $\psi=0$ at $r=R$, and the potential inside is constant. Polar coordinates $(r,\varphi)$ start at the centre. The angular quantum number $l$ is any integer, and $j_{l,n}$ is the $n$-th positive zero of the Bessel function $J_{\lvert l\rvert}$, with $n=1,2,\dots$ Energies are measured from the Fermi level of the sample, $e>0$ is the elementary charge, and $V$ is the bias of the sample relative to the tip. Weights and densities of states are given per spin.

## Problem 1: The levels

Find the energies of the stationary states inside the wall.

**Solution.** For $r<R$ the Schrödinger equation is

$$-\frac{\hbar^2}{2m^*}\nabla^2\psi=(E-E_0)\,\psi .$$

Multiplying by $\psi^*$, integrating over the disc and using $\psi(R)=0$ in the partial integration gives

$$E-E_0=\frac{\hbar^2}{2m^*}\,\frac{\int\lvert\nabla\psi\rvert^2\,d^2r}{\int\lvert\psi\rvert^2\,d^2r}>0 .$$

The value zero is excluded because it would need a constant $\psi$, which the wall forces to vanish. Hence $E-E_0=\hbar^2k^2/(2m^*)$ with $k>0$.

Set $\psi=u(r)\,e^{il\varphi}$. Single-valuedness makes $l$ an integer. With $x=kr$ the radial equation becomes Bessel's equation,

$$x\frac{d}{dx}\!\left(x\frac{du}{dx}\right)+(x^2-l^2)\,u=0 ,$$

whose independent solutions are $J_{\lvert l\rvert}(x)$ and $Y_{\lvert l\rvert}(x)$.

The second solution is excluded at the origin:

- For $l\neq0$ it grows as $x^{-\lvert l\rvert}$, and $\int x^{1-2\lvert l\rvert}dx$ diverges at $x=0$, so the state cannot be normalised.
- For $l=0$ it grows as $\ln x$. Since $\nabla^2\ln r=2\pi\,\delta^2(\mathbf r)$, it would need a point source at the centre, which the equation does not contain.

What remains is $u\propto J_{\lvert l\rvert}(kr)$. The wall requires $J_{\lvert l\rvert}(kR)=0$, so $k=j_{l,n}/R$ and

$$\boxed{E_{n,l}=E_0+\frac{\hbar^2 j_{l,n}^2}{2m^*R^2}}$$

The levels $l$ and $-l$ coincide.

## Problem 2: Normalisation

Normalise the states of Problem 1 on the disc.

**Solution.** Write $u=J_{\lvert l\rvert}(x)$ and let a prime denote $d/dx$. Multiplying Bessel's equation by $2u'$ gives

$$2(xu')(xu')'+2(x^2-l^2)\,uu'=0 .$$

The first term is the derivative of $(xu')^2$. The second is the derivative of $(x^2-l^2)u^2$ less $2xu^2$. Therefore

$$\frac{d}{dx}\Big[(xu')^2+(x^2-l^2)u^2\Big]=2xu^2 .$$

Integrate from $0$ to $j=j_{l,n}$. The bracket vanishes at $x=0$, because $l^2u^2$ is zero there both for $l=0$ and for $l\neq0$. At $x=j$ the function $u$ vanishes, which leaves

$$\int_0^{j}xJ_{\lvert l\rvert}(x)^2\,dx=\frac{j^2}{2}\,J_{\lvert l\rvert}'(j)^2 .$$

The recurrence $J_\nu'(x)=(\nu/x)J_\nu(x)-J_{\nu+1}(x)$ turns the derivative at the zero into $-J_{\lvert l\rvert+1}(j)$. With $x=jr/R$,

$$\int_0^R J_{\lvert l\rvert}\!\left(\frac{jr}{R}\right)^{2} r\,dr=\frac{R^2}{2}\,J_{\lvert l\rvert+1}(j)^2 .$$

The angular integral contributes $2\pi$. The normalised states are

$$\psi_{n,l}(r,\varphi)=\frac{J_{\lvert l\rvert}(j_{l,n}r/R)\;e^{il\varphi}}{\sqrt{\pi}\,R\,\lvert J_{\lvert l\rvert+1}(j_{l,n})\rvert}.$$

## Problem 3: The spectrum at the centre

The squared tunnelling matrix element is taken as proportional to $\lvert\psi\rvert^2$ below the tip, with a factor independent of energy and bias. The tip's density of states is constant, tip and sample have the same temperature $T$, and tunnelling into other states is left out. Find $dI/dV$ with the tip above the centre.

**Solution.** A positive sample bias lowers the electron energies of the sample by $eV$ relative to the tip. On the energy scale of the sample, the tip states are therefore filled according to $f(\varepsilon-eV)$, where $f(\varepsilon)=1/(e^{\varepsilon/k_BT}+1)$. Counting the current as positive when electrons pass from tip to sample,

$$I=C\sum_{n,l}\lvert\psi_{n,l}(0)\rvert^2\,\big[f(E_{n,l}-eV)-f(E_{n,l})\big],$$

where $C$ collects the constant factors, including the one for spin.

Since $J_0(0)=1$ and $J_{\lvert l\rvert}(0)=0$ for $l\neq0$, the states with $l\neq0$ drop out. Those with $l=0$ enter with the weight

$$\boxed{w_n=\lvert\psi_{n,0}(0)\rvert^2=\frac{1}{\pi R^2J_1(j_{0,n})^2}}$$

Differentiating the Fermi function gives

$$\frac{dI}{dV}=C\sum_n w_n\,\frac{e}{4k_BT}\,\operatorname{sech}^2\!\left(\frac{eV-E_{n,0}}{2k_BT}\right).$$

Each term peaks at $V=E_{n,0}/e$. Its integral over $V$ is $Cw_n$, so the peak areas are in the ratio of the weights. Half the maximum is reached where $\cosh^2y=2$ with $y=(eV-E_{n,0})/(2k_BT)$, that is, at $y=\pm\ln(1+\sqrt2)$. The full width at half maximum on the energy scale $eV$ is thus

$$\Gamma_T=4k_BT\ln(1+\sqrt2).$$

## Problem 4: Weight per energy interval

Show that for large $n$ the weight $w_n$, divided by the spacing of the $l=0$ levels, tends to the density of states of the unconfined gas.

**Solution.** For large $x$ the leading forms are

$$J_0(x)\simeq\sqrt{\frac{2}{\pi x}}\cos\!\left(x-\frac{\pi}{4}\right),\qquad J_1(x)\simeq\sqrt{\frac{2}{\pi x}}\sin\!\left(x-\frac{\pi}{4}\right).$$

The zeros of the cosine give $j_{0,n}\simeq(n-\tfrac14)\pi$. The sine squared equals 1 there, so $J_1(j_{0,n})^2\simeq2/(\pi j_{0,n})$ and

$$w_n\simeq\frac{j_{0,n}}{2R^2}.$$

Define the spacing around level $n$ as $D_n=(E_{n+1,0}-E_{n-1,0})/2$. Neighbouring zeros differ by $\pi$ to leading order, hence

$$D_n\simeq\frac{\hbar^2}{2m^*R^2}\,\frac{(j_{0,n}+\pi)^2-(j_{0,n}-\pi)^2}{2}=\frac{\pi\hbar^2j_{0,n}}{m^*R^2}.$$

The radius and the zero cancel in the quotient:

$$\frac{w_n}{D_n}\longrightarrow\frac{m^*}{2\pi\hbar^2}.$$

For the unconfined gas, the number of states per area, energy and spin is

$$\int\frac{d^2k}{(2\pi)^2}\,\delta\!\left(\varepsilon-\frac{\hbar^2k^2}{2m^*}\right)=\frac{m^*}{2\pi\hbar^2},\qquad \varepsilon>0,$$

which is the same value. At large $n$ the wall gathers the central density of states into peaks and preserves its average over energy.

## Problem 5: A wall made of separate atoms

Let $N$ identical, equally spaced atoms add a bounded potential $U(r,\varphi)$ inside the hard wall, with $U(r,\varphi+2\pi/N)=U(r,\varphi)$. Which of the states of Problem 1 can this potential mix with those of $l=0$?

**Solution.** The matrix element of $U$ between $l'$ and $l$ contains $\int_0^{2\pi}e^{i(l-l')\varphi}\,U\,d\varphi$. Dividing the circle into $N$ equal sectors extracts the factor

$$S=\sum_{s=0}^{N-1}e^{2\pi i(l-l')s/N}.$$

If $l-l'$ is a multiple of $N$, every term is 1 and $S=N$. Otherwise the geometric sum gives

$$S=\frac{1-e^{2\pi i(l-l')}}{1-e^{2\pi i(l-l')/N}}=0 .$$

The Hamiltonian therefore splits into blocks, each holding the values of $l$ that differ by multiples of $N$. The states with $l=0$ share their block with $l=\pm N,\pm2N,\dots$

An eigenstate from any other block has no $l=0$ part. Its average over every circle about the centre vanishes and, being continuous, it vanishes at the centre itself. Such states stay absent from the central spectrum.

Because $j_{l,1}$ increases with $\lvert l\rvert$, the lowest state with $l\neq0$ in the block of $l=0$ has the unperturbed energy $E_{1,N}$.

## Problem 6: The ring of iron atoms on Cu(111)

A corral of 48 Fe atoms on Cu(111) has the radius $R=$ 7.13 nm, and the temperature is 4 K. Take as assumed model parameters $m^*=$ 0.4 $m_e$ and a band edge 0.45 eV below the Fermi level.

(a) Predict the first six peaks at the centre.
(b) Locate the lowest levels with $l=\pm1$ and $l=\pm2$.
(c) Compare the thermal width with the peak spacing.
(d) Find the energy $E_{1,N}$ of Problem 5.
(e) Suppose that a spectrum of the same corral shows the peaks $n=2$ and $n=4$ at 390 meV and 185 meV below the Fermi level. Deduce $m^*$ and $E_0$.

**Solution.** (a) The energy unit is $\hbar^2/(2m^*R^2)=$ 1.87 meV. The results of Problems 1 and 3 give:

| $n$ | $j_{0,n}$ | $E_{n,0}$ (meV) | $w_n$ (nm$^{-2}$) |
|---|---|---|---|
| 1 | 2.4048 | −439 | 0.0232 |
| 2 | 5.5201 | −393 | 0.0541 |
| 3 | 8.6537 | −310 | 0.0850 |
| 4 | 11.792 | −189 | 0.116 |
| 5 | 14.931 | −32.3 | 0.147 |
| 6 | 18.071 | 162 | 0.178 |

The energies in meV are also the peak positions in mV of sample bias. Five peaks lie below the Fermi level, and of the six the fifth is nearest to zero bias.

The rule of Problem 4 can be checked at $n=3$. The quotient $w_3/D_3$ is 0.835 eV$^{-1}$ nm$^{-2}$, and $m^*/(2\pi\hbar^2)$ is 0.835 eV$^{-1}$ nm$^{-2}$.

(b) The zeros $j_{1,1}=$ 3.8317 and $j_{2,1}=$ 5.1356 place these levels at −422 meV and −401 meV. Both lie between the first two peaks of the table, and neither contributes at the centre.

(c) The thermal width is $\Gamma_T=$ 1.22 meV. The smallest spacing in the table, between $n=1$ and $n=2$, is 46.3 meV, more than ten times as large. In this model the peaks are separated.

(d) For $N=$ 48 the first zero is $j_{N,1}=$ 55.03, which puts $E_{1,N}$ at 5.22 eV above the Fermi level. This is above all levels of the table. If the atoms are identical and equally spaced, the block of $l=0$ contains no unperturbed state with $l\neq0$ below this energy.

(e) Subtracting the level formula for $n=2$ from that for $n=4$ eliminates $E_0$:

$$m^*=\frac{\hbar^2\,(j_{0,4}^2-j_{0,2}^2)}{2R^2\,(E_{4,0}-E_{2,0})},\qquad
E_0=E_{2,0}-\frac{j_{0,2}^2}{j_{0,4}^2-j_{0,2}^2}\,(E_{4,0}-E_{2,0}).$$

The two readings give $m^*=$ 0.397 $m_e$ and a band edge 448 meV below the Fermi level. Two central peaks with known $n$ thus determine both parameters of the hard-wall model once $R$ is known.